# Thermal Sampling of Interface States by Equilibrium Capacitance: test program

```python
# Result under test: the equilibrium interface capacitance per area is
#   C_it = e^2 [ D(mu) + (pi^2/6)(kT)^2 D''(mu) + O((kT)^4) ]
# D: interface states per area and energy; mu: Fermi level; both energies are
# measured in eV from the conduction edge at the interface (the SiC
# example counts only states in the gap, below 0).
# kT: thermal energy in eV. Areas are in cm^2, densities D in 1/(cm^2 eV).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.special import expit

q = const.e
eps0 = const.epsilon_0 / 100.0            # F/cm
kB = const.k / const.e                   # eV/K
SECOND = np.pi**2 / 6
FOURTH = 7 * np.pi**4 / 360

# Rough typical inputs for n-type 4H-SiC with a thermal oxide
T, gap, depth = 300.0, 3.2, 0.30
D0, D1, w = 1.0e11, 1.0e13, 0.10
t_ox_nm, eps_ox, eps_sic, donors = 50.0, 3.9, 9.7, 1.0e16
masses, valleys = (0.58, 0.31, 0.33), 3
cross_section, sigma_s = 1.0e-16, 0.05
kT, mu = kB * T, -depth


def density(E):
    return D0 + D1 * np.exp(E / w)


def sampled(D, level, kt, lo=-gap, hi=0.0, weight=None):
    E = np.linspace(lo, hi, 32001)
    f = expit((level - E) / kt)
    y = D(E) * f * (1 - f) / kt
    if weight is not None:
        y = y * weight(f)
    return simpson(y, x=E)


def filled(level, kt=kT, g=1.0):
    # occupation from the two-configuration grand partition function
    E = np.linspace(-gap, 0.0, 32001)
    boltz = g * np.exp((level - E) / kt)
    return simpson(density(E) * boltz / (1 + boltz), x=E)


# Thermal kernel: generating function and moments
def kernel(x):
    return 0.25 / np.cosh(x / 2)**2


for s in (0.3, 0.6):
    val = quad(lambda x: np.exp(s*x)*kernel(x), -100, 100,
               points=[0], limit=400)[0]
    assert abs(val - np.pi*s/np.sin(np.pi*s)) < 1e-7
m2 = quad(lambda x: x**2 * kernel(x), -80, 80, points=[0], limit=400)[0]
m4 = quad(lambda x: x**4 * kernel(x), -80, 80, points=[0], limit=400)[0]
z = sp.symbols('z')
ser = sp.series(sp.pi*z/sp.sin(sp.pi*z), z, 0, 6).removeO()
assert abs(float(ser.coeff(z, 2)) - m2/2) < 1e-7
assert abs(float(ser.coeff(z, 4)) - m4/24) < 1e-7
assert abs(m2/2 - SECOND) < 1e-7 and abs(m4/24 - FOURTH) < 1e-7

# Remainder bound and fourth-order scaling for a bounded smooth density
a = 0.2


def wave(E):
    return 1 + 0.5*np.cos(E/a)


resid = []
for kt in (0.03, 0.015):
    second = 1.5 - SECOND*kt**2*0.5/a**2
    r = abs(sampled(wave, 0.0, kt, -1.6, 1.6) - second)
    bound = FOURTH*kt**4*0.5/a**4
    assert 0.8*bound < r <= bound
    resid.append(r)
scaling = resid[0]/resid[1]
assert 15 < scaling < 16.5

# Worked example: differentiate the trapped charge itself
h = 1e-3
exact = (filled(mu+h) - filled(mu-h))/(2*h)
D_mu = density(mu)
steep = D1*np.exp(mu/w)
thermal = SECOND*kT**2*steep/w**2
fourth = FOURTH*kT**4*steep/w**4
second_order = D_mu + thermal
assert abs(exact/sampled(density, mu, kT) - 1) < 1e-4
assert abs(second_order/exact - 1) < 0.01
assert abs((exact-second_order)/fourth - 1) < 0.1
x = np.pi*kT/w
endless = D0 + steep*x/np.sin(x)
edge_loss = endless - sampled(density, mu, kT)
edge_est = D1*np.exp(mu/kT)/(1-kT/w) + D0*np.exp(mu/kT)
assert abs(edge_loss/edge_est - 1) < 0.02

# Inversion from the sampled curve back to the density
step = 0.01
c_m, c_0, c_p = [sampled(density, mu+d, kT) for d in (-step, 0, step)]
recovered = c_0 - SECOND*kT**2*(c_p - 2*c_0 + c_m)/step**2
assert abs(recovered/D_mu - 1) < 0.01 < 0.05 < c_0/D_mu - 1

# Degeneracy ratio g = 2 of filled to empty state
deg = (filled(mu+h, g=2.0) - filled(mu-h, g=2.0))/(2*h)
mu_g = mu + kT*np.log(2)
deg_series = density(mu_g) + SECOND*kT**2*D1*np.exp(mu_g/w)/w**2
assert abs(deg_series/deg - 1) < 0.01


# Gaussian fluctuations of the surface potential, averaged over patches
def patch_mean(D, level, kt, sig, lo, hi):
    d = np.linspace(-5.5*sig, 5.5*sig, 89)
    p = np.exp(-d**2/(2*sig**2))
    vals = np.array([sampled(D, level+v, kt, lo, hi) for v in d])
    return np.sum(p*vals)/np.sum(p)


a = 0.5
pred = -0.5*(np.pi**2*kT**2/3 + sigma_s**2)*0.5/a**2
got = patch_mean(wave, 0.0, kT, sigma_s, -1.6, 1.6) - 1.5
assert abs(got/pred - 1) < 0.01
fluct = patch_mean(density, mu, kT, sigma_s, -gap, 0.0)
fluct_term = 0.5*sigma_s**2*steep/w**2

# Small-signal response: nonlinear capture/emission equation, time unit tau
f0, om, amp = 0.3, 2.0, 0.01
period = 2*np.pi/om
times = 10*period + np.arange(400)*period/400
sol = solve_ivp(lambda t, f: np.exp(amp*np.sin(om*t))*(1-f) - (1-f0)/f0*f,
                (0, 11*period), [f0], t_eval=times, rtol=1e-9, atol=1e-12)
in_phase = 2*np.mean(sol.y[0]*np.sin(om*times))/amp
assert abs(in_phase/(f0*(1-f0)/(1+(om*f0)**2)) - 1) < 2e-3

m_dos = np.prod(masses)**(1/3)


def band(temp):
    m = m_dos*const.m_e
    Nc = 2*valleys*(2*np.pi*m*const.k*temp/const.h**2)**1.5*1e-6
    v = np.sqrt(8*const.k*temp/(np.pi*m))*100
    return Nc, v


Nc, v_th = band(T)
tau = 1/(cross_section*v_th*Nc*np.exp(mu/kT))


def response(freq):
    wt = 2*np.pi*freq*tau
    return sampled(density, mu, kT, weight=lambda f: 1/(1+(wt*f)**2))/c_0


def reach(temp):
    n, v = band(temp)
    return kB*temp*np.log(cross_section*v*n*1.0)


# Semiconductor charge: check the first integral against Poisson's equation
mu_bulk = -kT*np.log(Nc/donors)
psi = mu - mu_bulk
u_s = psi/kT


def hit(s, y):
    return y[0] - u_s


hit.terminal = True
ode = solve_ivp(lambda s, y: [y[1], np.expm1(y[0])], (0, 60),
                [-1e-6, -1e-6], events=hit, rtol=1e-9, atol=1e-13)
assert len(ode.t_events[0]) == 1
slope = abs(ode.y_events[0][0][1])
assert abs(slope/np.sqrt(2*(np.expm1(u_s)-u_s)) - 1) < 1e-4


def Q_semi(p, N=donors):
    u = p/kT
    return np.sqrt(2*eps_sic*eps0*kT*q*N*(np.expm1(u)-u))


def C_semi(p, N=donors):
    u = p/kT
    L = np.sqrt(eps_sic*eps0*kT/(q*N))
    return eps_sic*eps0/L*(-np.expm1(u))/np.sqrt(2*(np.expm1(u)-u))


C_s = C_semi(psi)
assert abs((Q_semi(psi-1e-4)-Q_semi(psi+1e-4))/2e-4/C_s - 1) < 1e-4
C_ox = eps_ox*eps0/(t_ox_nm*1e-7)


def gate(p):
    Q = -Q_semi(p) + q*filled(mu_bulk+p)
    return Q, p + Q/C_ox


Qa, Va = gate(psi-h)
Qb, Vb = gate(psi+h)
C_LF = (Qb-Qa)/(Vb-Va)
C_extracted = 1/(1/C_LF - 1/C_ox) - C_s
assert abs(C_extracted/(q*second_order) - 1) < 0.01
C_no_thermal = 1/(1/C_ox + 1/(C_s + q*D_mu))
dope_error = C_semi(psi, 1.1*donors) - C_s
dQ = abs(gate(psi)[0] - q*filled(mu_bulk))
field = dQ/(eps_ox*eps0)*1e-6

# Higher temperature of use and a level too narrow for the expansion
kT5 = kB*500
hot = sampled(density, mu, kT5)
hot2 = D_mu + SECOND*kT5**2*steep/w**2
narrow = 0.02
peak = sampled(lambda E: np.exp(-(E-mu)**2/(2*narrow**2)), mu, kT)
peak2 = 1 - SECOND*(kT/narrow)**2
assert peak > 0 > peak2


def show(label, value, unit=''):
    print(f'{label}: {value:.4g} {unit}'.rstrip())


show('Second-order coefficient', m2/2)
show('Fourth-order coefficient', m4/24)
show('Residual ratio when kT is halved', scaling)
show('Temperature', T, 'K')
show('Thermal energy kT', kT, 'eV')
show('Rms width of thermal kernel', np.sqrt(m2)*kT, 'eV')
show('SiC gap (rough)', gap, 'eV')
show('Fermi level below conduction edge', depth, 'eV')
show('Background D0 (rough)', D0, '1/(cm2 eV)')
show('Edge density D1 (rough)', D1, '1/(cm2 eV)')
show('Decay energy w (rough)', w, 'eV')
show('D at Fermi level', D_mu, '1/(cm2 eV)')
show('Second derivative of D', steep/w**2, '1/(cm2 eV3)')
show('Second-order thermal term', thermal, '1/(cm2 eV)')
show('Fourth-order thermal term', fourth, '1/(cm2 eV)')
show('Sampled density, second order', second_order, '1/(cm2 eV)')
show('Sampled density, from charge', exact, '1/(cm2 eV)')
show('C_it, second order', q*second_order*1e6, 'uF/cm2')
show('C_it, from charge', q*exact*1e6, 'uF/cm2')
show('Excess of sampled density over D', 100*(exact/D_mu-1), '%')
show('Density recovered by inversion', recovered, '1/(cm2 eV)')
show('Density lost by band-edge cut', edge_loss, '1/(cm2 eV)')
show('Energy error equal to thermal term (linear, C_s known)', thermal*w/steep*1e3, 'meV')
show('Sampled density for g=2', deg, '1/(cm2 eV)')
show('Sampling shift for g=2', kT*np.log(2)*1e3, 'meV')
show('Potential fluctuation rms (rough)', sigma_s, 'eV')
show('Second-order fluctuation term', fluct_term, '1/(cm2 eV)')
show('Sampled density with fluctuations', fluct, '1/(cm2 eV)')
show('Sampled density at 500 K', hot, '1/(cm2 eV)')
show('Second-order result at 500 K', hot2, '1/(cm2 eV)')
show('Density-of-states mass per valley', m_dos, 'electron masses')
show('Conduction-band density of states', Nc, '1/cm3')
show('Thermal speed (isotropic-mass estimate)', v_th, 'cm/s')
show('Capture cross section (rough)', cross_section, 'cm2')
show('Capture time tau', tau*1e6, 'us')
show('C_it fraction responding at 1 kHz', response(1e3))
show('C_it fraction responding at 1 MHz', response(1e6))
show('Depth with tau = 1 s at 300 K', reach(300), 'eV')
show('Depth with tau = 1 s at 500 K', reach(500), 'eV')
show('Surface electron density / Nc', np.exp(mu/kT))
show('Oxide thickness (rough)', t_ox_nm, 'nm')
show('Relative permittivity of oxide', eps_ox)
show('Relative permittivity of SiC (rough, normal to c axis)', eps_sic)
show('Donor density (rough)', donors, '1/cm3')
show('Surface potential', psi, 'V')
show('Oxide capacitance', C_ox*1e6, 'uF/cm2')
show('Semiconductor capacitance', C_s*1e6, 'uF/cm2')
show('Low-frequency capacitance', C_LF*1e6, 'uF/cm2')
show('C_LF without thermal term', C_no_thermal*1e6, 'uF/cm2')
show('C_it extracted from gate charge', C_extracted*1e6, 'uF/cm2')
show('C_s change / C_it, 10% more doping, fixed psi', 100*dope_error/C_extracted, '%')
show('Oxide field change from flat band', field, 'MV/cm')
show('Width of narrow test level', narrow, 'eV')
show('Narrow level, true C_it / (e2 D)', peak)
show('Narrow level, second-order ratio', peak2)
print('OK')
```

Output:

```
Second-order coefficient: 1.645
Fourth-order coefficient: 1.894
Residual ratio when kT is halved: 15.73
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Rms width of thermal kernel: 0.04689 eV
SiC gap (rough): 3.2 eV
Fermi level below conduction edge: 0.3 eV
Background D0 (rough): 1e+11 1/(cm2 eV)
Edge density D1 (rough): 1e+13 1/(cm2 eV)
Decay energy w (rough): 0.1 eV
D at Fermi level: 5.979e+11 1/(cm2 eV)
Second derivative of D: 4.979e+13 1/(cm2 eV3)
Second-order thermal term: 5.473e+10 1/(cm2 eV)
Fourth-order thermal term: 4.212e+09 1/(cm2 eV)
Sampled density, second order: 6.526e+11 1/(cm2 eV)
Sampled density, from charge: 6.57e+11 1/(cm2 eV)
C_it, second order: 0.1046 uF/cm2
C_it, from charge: 0.1053 uF/cm2
Excess of sampled density over D: 9.893 %
Density recovered by inversion: 5.959e+11 1/(cm2 eV)
Density lost by band-edge cut: 1.24e+08 1/(cm2 eV)
Energy error equal to thermal term (linear, C_s known): 10.99 meV
Sampled density for g=2: 7.662e+11 1/(cm2 eV)
Sampling shift for g=2: 17.92 meV
Potential fluctuation rms (rough): 0.05 eV
Second-order fluctuation term: 6.223e+10 1/(cm2 eV)
Sampled density with fluctuations: 7.305e+11 1/(cm2 eV)
Sampled density at 500 K: 7.734e+11 1/(cm2 eV)
Second-order result at 500 K: 7.499e+11 1/(cm2 eV)
Density-of-states mass per valley: 0.39 electron masses
Conduction-band density of states: 1.834e+19 1/cm3
Thermal speed (isotropic-mass estimate): 1.723e+07 cm/s
Capture cross section (rough): 1e-16 cm2
Capture time tau: 3.469 us
C_it fraction responding at 1 kHz: 0.9999
C_it fraction responding at 1 MHz: 0.1387
Depth with tau = 1 s at 300 K: 0.625 eV
Depth with tau = 1 s at 500 K: 1.086 eV
Surface electron density / Nc: 9.125e-06
Oxide thickness (rough): 50 nm
Relative permittivity of oxide: 3.9
Relative permittivity of SiC (rough, normal to c axis): 9.7
Donor density (rough): 1e+16 1/cm3
Surface potential: -0.1057 V
Oxide capacitance: 0.06906 uF/cm2
Semiconductor capacitance: 0.091 uF/cm2
Low-frequency capacitance: 0.05109 uF/cm2
C_LF without thermal term: 0.05042 uF/cm2
C_it extracted from gate charge: 0.1053 uF/cm2
C_s change / C_it, 10% more doping, fixed psi: 4.219 %
Oxide field change from flat band: 0.09645 MV/cm
Width of narrow test level: 0.02 eV
Narrow level, true C_it / (e2 D): 0.4279
Narrow level, second-order ratio: -1.748
OK
```
